Random Defects, Chance Neighbours and Apparent Cascade Clusters

**Problem**

A simulation of ion implantation in AlN leaves N = 1600 aluminium vacancies in a periodic cube of edge L = 20 nm. Their number density is n = N/L³ = 0.20 nm⁻³. To look for cascade clusters, every pair of vacancies closer than a cutoff r is linked, and each connected group is called a cluster. A group may therefore be wider than r, since its members need only be joined through intermediate ones.

Suppose that the vacancies had been placed independently and uniformly, with no cascade correlation at all.

(a) What is the probability P that a given vacancy has at least one neighbour within r?
(b) What fraction of the vacancies would be assigned to clusters of three or more?
(c) What happens to the largest cluster as r grows?
(d) If some close pairs are genuine, how does the choice of r affect their detection?

Compare r = 0.35, 0.70, 1.00 and 1.60 nm. Positions are treated as continuous at first, and r < L/2, so that a sphere of radius r does not overlap its periodic images.

**First estimate by scaling**

The only dimensionless combination of n and r is nr³. A chance neighbour requires one other defect in a region of size r, so for small nr³

P ~ nr³.

A group of three requires two other defects nearby, which suggests a fraction

F₃ ~ (nr³)².

At r = 1.00 nm these give P ~ 0.20 and F₃ ~ 0.04. The cutoff is also well below the typical spacing n^(−1/3) = 1.7 nm. On this estimate a 1 nm linking distance looks fairly safe. The estimate leaves out numerical factors and saturation.

**Exact solution of the random model**

*Probability of a neighbour.* Let V = L³ and v = 4πr³/3. One other defect falls outside the sphere around the chosen defect with probability 1 − v/V. The N − 1 others are independent, so all of them fall outside with probability (1 − v/V)^(N−1). Hence

P_N = 1 − (1 − v/V)^(N−1).

Now let N and V grow at fixed n. Since ln(1 − v/V) = −v/V + O(v²/V²),

(N − 1) ln(1 − v/V) → −nv.

With μ = nv, the mean number of neighbours,

P = 1 − exp(−μ), μ = 4πnr³/3.

For small μ, P ≈ μ and grows as r³. For large μ it saturates at one. The natural length is the radius a at which μ = 1:

a = [3/(4πn)]^(1/3) = 1.061 nm.

Then μ = (r/a)³. The probability that the nearest neighbour lies beyond r is exp[−(r/a)³]. The mean of a positive variable is the integral of this survival probability, so with t = (r/a)³ and dr = (a/3)t^(−2/3)dt,

⟨r_nearest⟩ = (a/3)∫₀^∞ t^(−2/3) exp(−t) dt = (a/3)Γ(1/3) = aΓ(4/3) = 0.95 nm.

A cutoff of 1.00 nm thus exceeds the mean nearest-neighbour distance of a random arrangement, although it is below n^(−1/3).

For r = 1.00 nm, μ = 0.20 × 4.189 = 0.838 and P = 1 − exp(−0.838) = 0.567. The finite-cell formula agrees to about 10⁻⁴.

*Clusters of two, and of three or more.* A defect is isolated with probability exp(−μ). To find the fraction f₂ in clusters of exactly two, place a second defect at distance xr, with 0 < x < 1. The expected number of defects in that shell is

n · 4π(xr)² · r dx = 3μx² dx.

No third defect may lie within r of either member, so the union of two spheres must be empty. Their overlap consists of two caps of height h = r(1 − x/2), each of volume πh²(3r − h)/3. Together they occupy

(2πr³/3)(1 − x/2)²(2 + x/2)
= (2πr³/3)(1 − x + x²/4)(2 + x/2)
= (2πr³/3)(2 − 3x/2 + x³/8)
= v(1 − 3x/4 + x³/16).

Subtracting the overlap from 2v gives the union volume v u(x), with

u(x) = 1 + 3x/4 − x³/16.

In the large-cell limit the union is empty of other defects with probability exp[−μu(x)]. A defect can have only one partner in a cluster of two, so the contributions of different partners are mutually exclusive and may be added:

f₂ = μ∫₀¹ 3x² exp[−μu(x)] dx.

The fraction in clusters of three or more is what remains:

F₃ = 1 − exp(−μ) − f₂ = P − f₂.

For small μ, expand the exponential in f₂ to first order:

f₂ ≈ μ − μ²∫₀¹ 3x²(1 + 3x/4 − x³/16) dx
= μ − μ²(1 + 9/16 − 1/32)
= μ − (49/32)μ².

Since P ≈ μ − μ²/2,

F₃ ≈ (49/32 − 16/32)μ² = (33/32)μ².

Larger apparent clusters therefore first grow as r⁶. As μ → 0, doubling the cutoff multiplies their share by 64; from 0.35 to 0.70 nm the full expression gives about 50.

The full expressions give:

r = 0.35 nm: P = 0.035, F₃ = 0.001
r = 0.70 nm: P = 0.250, F₃ = 0.065
r = 1.00 nm: P = 0.567, F₃ = 0.334
r = 1.60 nm: P = 0.968, F₃ = 0.948

At 1.00 nm, one third of the uncorrelated vacancies belong to groups of three or more. In 60 simulated random configurations there were on average 31 clusters of at least five vacancies per cell, and the largest held about 12. At 0.35 nm the average number of clusters of five or more was 0.00 to two decimals. Density, cell and placement rule were the same; only the linking distance differed.

*The largest cluster.* Let S be the mean size of the cluster containing a randomly chosen defect. Consider chains of k links that start there and visit k other, distinct defects. Whatever the position reached so far, the next named defect lies within r of it with probability v/V. The expected number of chains is therefore

(N − 1)(N − 2)…(N − k)(v/V)^k ≤ μ^k.

Every member of the cluster is reached by at least one chain. Counting the starting defect as k = 0 and summing the geometric series,

S ≤ 1 + μ + μ² + … = 1/(1 − μ), for μ < 1.

The direct neighbours alone give S ≥ 1 + μ in the large-cell limit. At 1.00 nm the bounds are 1.84 and 6.16, and the simulated value is 2.43.

If the largest cluster holds a share φ of all defects, a random defect belongs to it with probability φ, and its size is φN. It therefore contributes φ²N to S. A bounded S forces φ to vanish as N grows, so no cluster can hold a fixed share when r < a. The condition r ≥ a is necessary for such a cluster, but it is not sufficient: the continuum percolation threshold lies near μ ≈ 2.7, which here means r ≈ 1.48 nm, and between a and that value the largest share still shrinks as the cell grows.

Simulation shows both behaviours. When the cell edge is doubled from 20 to 40 nm at fixed density, the largest cluster's share at r = 1.00 nm falls from 0.0073 to 0.0011. At 1.60 nm it stays near 0.87. In the smaller cell this is a single object of about 1390 vacancies, produced by the linking rule from random positions.

*Genuine pairs in a random background.* Let a fraction q of the vacancies have a genuine partner at distance b ≤ r, with the total density still n. Pair positions and orientations are random. The singles have density n(1 − q), and the pairs have density nq/2.

A vacancy without a genuine partner is unlinked if its sphere contains no single and no member of any pair. A pair of given orientation has a member inside the sphere when its first member lies in the sphere or in a copy shifted by b. The volume of that union is v u(b/r). The exponent μ is thus replaced by

μ_eff = μ[1 − q + (q/2)u(b/r)],

and the observed linked fraction is

P_obs = 1 − (1 − q)exp(−μ_eff).

All genuinely paired vacancies are linked, so their share of the linked population is q/P_obs. For q = 0.10 and b = 0.31 nm this share is 0.76 at r = 0.35 nm, 0.31 at 0.70 nm, 0.17 at 1.00 nm and 0.10 at 1.60 nm. At the last cutoff, being linked says almost nothing about having a genuine partner.

At 1.60 nm P_obs is 0.9663, slightly below the random value 0.9677. Pairing at fixed density leaves fewer independently placed objects and so larger voids, which here outweighs the guaranteed links. The simulations do not resolve this small difference.

The number of linked pairs shows the same loss of contrast. For M = N(N − 1)/2 possible pairs, the random mean is Mv/V. Two pairs sharing defect i are still independent: wherever i lies, each of its two partners falls within r with the same probability v/V, independently. All covariances vanish, and

variance = M(v/V)(1 − v/V).

Here q = 0.10 means qN/2 = 80 genuine pairs. The random count is 28.7 ± 5.4 at 0.35 nm, 670 ± 26 at 1.00 nm and 2743 ± 52 at 1.60 nm, where ± denotes one standard deviation. The 80 extra links amount to about 15, 3.1 and 1.5 standard deviations respectively.

**Comparison of the two answers**

The scaling powers are right for small μ, but the omitted factors are large. The exact leading terms are

P ≈ (4π/3)nr³ = 4.2 nr³,
F₃ ≈ (33/32)(4π/3)²(nr³)² = 18 (nr³)².

At r = 1.00 nm the estimate P ~ 0.20 compares with 0.567, and F₃ ~ 0.04 with 0.334. Saturation keeps the errors below the factors 4.2 and 18, but the apparent safety of the cutoff has gone. Scaling in nr³ also gives no sign of the cell-spanning growth of the largest cluster, which depends on how links join.

To accept a chance-link probability p, solve exp(−μ) = 1 − p for r:

r_p = [−3 ln(1 − p)/(4πn)]^(1/3).

For p = 0.05 this is (3 × 0.0513/2.513)^(1/3) = 0.39 nm. The rule assumes a uniform, uncorrelated background and continuous positions. On a lattice the chance rises in steps, as new shells of sites come within r. For Al vacancies in AlN it is zero below the shortest Al–Al distance, 0.31 nm, and about 5 % at both 0.35 and 0.39 nm.

Even at a tight cutoff, a claim of cascade clustering needs comparison with random configurations of the same density, cell and cutoff, placed on the same lattice sites and with the same depth profile. At 0.35 nm, random placement on the Al sites gives about 1600 × 12 × 0.00417/2 = 40 linked pairs per cell, against 28.7 for continuous positions. Without the lattice in the reference, this excess could be mistaken for clustering.

**Relation to implanted AlN**

The density, 2.0 × 10²⁰ cm⁻³ or about 0.42 % of Al sites, is an illustrative value, not one fitted to a particular implant. Real vacancies occupy lattice sites. At 0.35 nm there are 12 neighbouring Al sites, which raises P from 0.035 to 1 − (1 − 0.00417)¹² = 0.049; at 1.00 nm the change is only from 0.567 to 0.581. Real damage also varies with depth. For a Gaussian profile with a rough straggle of 30 nm and peak density n, the average of P over all vacancies of the implant at 1.00 nm is 0.43. At uniform density, linking four independent defect species, each of density n, raises P at 1.00 nm from 0.567 to 0.965. Real vacancies and interstitials are created together, so their independence is itself an approximation.

Independent hopping alone would keep a uniform random arrangement uniform and random; interactions between mobile vacancies need not. With a rough migration barrier of 2.5 eV and an attempt rate of 10¹³ s⁻¹, the hop rate is 10⁻²⁹ s⁻¹ at 300 K but 4 × 10⁴ s⁻¹ at 1500 K. With a rough relative permittivity of 9 and no screening by mobile charges, two triply charged vacancies 1 nm apart would have a repulsion energy of 1.4 eV, against a thermal energy of 0.13 eV at 1500 K. Once vacancies move, such interactions can correlate their positions, and the uniform random arrangement is no longer a justified model of the annealed state. The numerical output lists the remaining values.

Table of computed values

```
vacancy density: 0.20 nm^-3 = 2.0e+20 cm^-3
cell edge: 20 nm; vacancies in cell: 1600
random configurations averaged: 60
radius a where mu = 1: 1.061 nm
mean nearest distance: formula 0.9473 nm, simulated 0.9487 nm
cutoff for 5% chance links: 0.394 nm
r = 0.35 nm: mu = 0.0359, P = 0.0353, finite-cell P = 0.0353, simulated 0.0344
  f2 = 0.0340, simulated 0.0332; fraction in clusters of 3 or more = 0.0013
  linked pairs per cell: 28.7, standard deviation 5.4, simulated mean 28.1
  simulated: S = 1.036, largest cluster = 2.5 defects, clusters of 5 or more = 0.00
r = 0.70 nm: mu = 0.2874, P = 0.2498, finite-cell P = 0.2496, simulated 0.2476
  f2 = 0.1852, simulated 0.1830; fraction in clusters of 3 or more = 0.0646
  linked pairs per cell: 229.7, standard deviation 15.2, simulated mean 227.9
  simulated: S = 1.335, largest cluster = 5.1 defects, clusters of 5 or more = 1.20
  bounds on S: 1.287 to 1.403
r = 1.00 nm: mu = 0.8378, P = 0.5673, finite-cell P = 0.5672, simulated 0.5668
  f2 = 0.2337, simulated 0.2342; fraction in clusters of 3 or more = 0.3337
  linked pairs per cell: 669.8, standard deviation 25.9, simulated mean 667.6
  simulated: S = 2.432, largest cluster = 11.7 defects, clusters of 5 or more = 31.20
  bounds on S: 1.838 to 6.164
r = 1.60 nm: mu = 3.4315, P = 0.9677, finite-cell P = 0.9677, simulated 0.9670
  f2 = 0.0200, simulated 0.0190; fraction in clusters of 3 or more = 0.9476
  linked pairs per cell: 2743.4, standard deviation 52.3, simulated mean 2752.3
  simulated: S = 1213.048, largest cluster = 1391.8 defects, clusters of 5 or more = 10.37
pair-count variance, simulated over formula: 0.989
largest-cluster share at 1.0 nm: 0.0073 (20 nm cell), 0.0011 (40 nm cell)
largest-cluster share at 1.6 nm: 0.8699 (20 nm cell), 0.8650 (40 nm cell)
planted: fraction q = 0.10, partner distance 0.31 nm
  r = 0.35 nm: P_obs = 0.1312, simulated 0.1294, genuine share = 0.762
  r = 0.70 nm: P_obs = 0.3182, simulated 0.3163, genuine share = 0.314
  r = 1.00 nm: P_obs = 0.5978, simulated 0.5973, genuine share = 0.167
  r = 1.60 nm: P_obs = 0.9663, simulated 0.9671, genuine share = 0.103
rough AlN axes: a = 0.311 nm, c = 0.498 nm
Al site density: 47.95 nm^-3; vacant fraction: 0.417 %
  lattice, r = 0.35 nm: 12 sites, P = 0.0489, simulated 0.0459
  lattice, r = 1.00 nm: 208 sites, P = 0.5808, simulated 0.5805
depth profile, rough straggle 30 nm, r = 1.00 nm:
  P in cell at same mean density: 0.5674
  P over whole implant with peak density n: 0.4308
four species of density n each, r = 1.00 nm: mu = 3.351, P = 0.9650
rough barrier 2.5 eV, attempt rate 1e+13 s^-1
  hop rate at 300 K: 1.0e-29 s^-1
  hop rate at 1500 K: 4.0e+04 s^-1
unscreened repulsion at 1.00 nm (charge -3, rough relative permittivity 9): 1.44 eV
thermal energy at 1500 K: 0.129 eV
```
